# Through-Thickness Spinodal Stability of a Thin Silicate Film

A simulation of phase separation in an annealed silicate interlayer must either resolve the composition through the film or treat it as uniform in depth and follow the in-plane pattern alone. For the onset of decomposition, the choice depends on the film thickness $L$ compared with half the critical spinodal wavelength. In a thinner film with neutral, impermeable faces, every small composition wave that varies through the thickness decays. The film can still decompose sideways, so a depth-averaged calculation is then justified, but an assumption of complete stability is not.

## Energy and boundary conditions

Let $c(z,t)$ be the fraction of one cation species in a film occupying $0<z<L$. Let $f(c)$ be the free energy per cation site and $v$ the volume per site, taken constant. The free energy per unit area, multiplied by $v$, is

$$\mathcal F=\int_0^L\left[f(c)+\frac K2\left(\frac{\partial c}{\partial z}\right)^2\right]dz,\qquad K>0. \tag{1}$$

The factor $1/2$ fixes the convention for $K$, taken constant here. Primes on $f$ denote derivatives with respect to $c$; primes on $c$ and $\varphi$ denote derivatives with respect to $z$. Varying $c$ and integrating the gradient term by parts gives

$$\delta\mathcal F=\int_0^L\left[f'(c)-Kc''\right]\delta c\,dz+\left[Kc'\,\delta c\right]_0^L. \tag{2}$$

The bracket in the integral is the exchange potential $\mu=f'(c)-Kc''$. A neutral face has an energy independent of composition, so nothing balances the boundary term. If the composition at the face is free and in local equilibrium, that term must vanish for any $\delta c$ there, hence $c'=0$ at both faces.

Conservation of matter, with mobility $M(c)>0$, reads

$$\frac{\partial c}{\partial t}=\frac{\partial}{\partial z}\left(M\frac{\partial\mu}{\partial z}\right),\qquad M\frac{\partial\mu}{\partial z}=0\ \text{ at } z=0,L. \tag{3}$$

No flux supplies one condition per face. The equation is of fourth order in $z$ and needs two; neutrality supplies the other.

## Linear stability

Write $c=c_0+\varphi$, with $c_0$ uniform and $\varphi$ small. Let $A=f''(c_0)$, which is negative inside the spinodal. To first order,

$$\mu=f'(c_0)+A\varphi-K\varphi''. \tag{4}$$

Since $\partial\mu/\partial z$ is already of first order, $M$ may be evaluated at $c_0$, and its slope does not enter. Writing $M$ for $M(c_0)$,

$$\frac{\partial\varphi}{\partial t}=M\left(A\varphi''-K\varphi''''\right). \tag{5}$$

The face conditions are $\varphi'=0$ and $A\varphi'-K\varphi'''=0$, so $\varphi'''=0$ as well. The perturbation redistributes matter without adding any, so $\int_0^L\varphi\,dz=0$.

The functions $\cos k_nz$ with $k_n=n\pi/L$, $n=0,1,2,\ldots$, form a complete set on the interval. Zero mean removes $n=0$, so

$$\varphi(z,t)=\sum_{n=1}^{\infty}a_n(t)\cos k_nz,\qquad a_n=\frac2L\int_0^L\varphi\cos k_nz\,dz. \tag{6}$$

To project (5) on a mode, integrate by parts twice:

$$\int_0^L\varphi''\cos k_nz\,dz=\left[\varphi'\cos k_nz+k_n\varphi\sin k_nz\right]_0^L-k_n^2\int_0^L\varphi\cos k_nz\,dz. \tag{7}$$

The bracket vanishes because $\varphi'=0$ and $\sin k_nz=0$ at the faces. Applying the same step to $\varphi''''$, now with $\varphi'''=0$, gives another factor $-k_n^2$. Therefore

$$\frac{da_n}{dt}=R_na_n,\qquad R_n=-Mk_n^2\left(A+Kk_n^2\right). \tag{8}$$

The last bracket increases with $n$. All rates are negative if and only if it is positive for $n=1$, that is, if $K\pi^2/L^2>-A$. With

$$k_c=\sqrt{\frac{-A}{K}},\qquad \lambda_c=\frac{2\pi}{k_c}, \tag{9}$$

the condition becomes

$$L<L_c=\pi\sqrt{\frac{K}{-A}}=\frac{\lambda_c}{2}. \tag{10}$$

This is the required result. At $L=L_c$ the first mode is marginal, and above $L_c$ it grows. Half a wavelength appears because the longest wave that conserves matter enriches one face and depletes the other. Squeezing it into a thinner film raises its gradient cost above the gain from unmixing.

The wavelength $\lambda_c$ has zero growth rate in bulk and is not the one that grows fastest. Maximizing $-M(Ak^2+Kk^4)$ over $k^2$ gives $k^2=-A/(2K)=k_c^2/2$, so the fastest wavelength is $\lambda_m=\sqrt2\,\lambda_c$. In terms of it, $L_c=\lambda_m/(2\sqrt2)$.

Two limits follow from (8) and (10). As $c_0$ approaches the spinodal from inside, $A\to0^-$ and $L_c\to\infty$. For $L\ll L_c$ the gradient term dominates and $R_1\approx-MK\pi^4/L^4$.

## The same result from the energy

For zero-mean $\varphi$ the term linear in $\varphi$ vanishes, and the energy change to second order is

$$\Delta\mathcal F=\frac12\int_0^L\left(A\varphi^2+K\varphi'^2\right)dz. \tag{11}$$

Inserting (6) and using orthogonality,

$$\int_0^L\varphi'^2dz=\frac L2\sum_{n\ge1}k_n^2a_n^2\ \ge\ \frac{\pi^2}{L^2}\,\frac L2\sum_{n\ge1}a_n^2=\frac{\pi^2}{L^2}\int_0^L\varphi^2dz, \tag{12}$$

and hence

$$\Delta\mathcal F\ge\frac12\left(A+\frac{K\pi^2}{L^2}\right)\int_0^L\varphi^2dz. \tag{13}$$

Below $L_c$ every small redistribution through the thickness costs energy. The mobility sets how fast the film relaxes, but not whether it is stable.

## Lateral decomposition remains

In a film that is wide compared with $\lambda_c$, a perturbation may also vary in the plane, with wave number $q$. Equation (8) then holds with $k^2=q^2+k_n^2$. For $L<L_c$, every mode with $n\ge1$ has $k>k_c$ and decays. The branch $n=0$, $q\ne0$ also conserves matter, and it grows for $0<q<k_c$ at any thickness. At $q^2=k_c^2/2$ the bracket in (8) equals $A/2$, so the largest rate is

$$R_{\rm lat}=M\,\frac{-A}{2K}\,\frac{-A}{2}=\frac{MA^2}{4K}. \tag{14}$$

The growing pattern is uniform in depth. This justifies the depth-averaged calculation at onset. Later the pattern may pass through compositions where $f''$ is more negative than $A$, and stability in depth must then be checked again.

## Faces that are not neutral

Suppose the energy of each face has curvature $g$ with respect to composition but no slope at $c_0$. Then $\tfrac12g[\varphi(0)^2+\varphi(L)^2]$ is added to (11). Put $y=z-L/2$ and $\theta=k_cL/2$. A marginal shape satisfies $A\varphi-K\varphi''=\text{const}$, where the constant enforces zero mean, and $K\varphi'+g\varphi=0$ at $y=L/2$. The odd solution is $\sin k_cy$ with zero constant, so

$$Kk_c\cos\theta+g\sin\theta=0\quad\Rightarrow\quad L_c(g)=\frac2{k_c}\left[\frac\pi2+\arctan\frac{g}{Kk_c}\right]. \tag{15}$$

The even solution, $\cos k_cy-\sin\theta/\theta$, becomes marginal later. Let $s=g/(Kk_c)$. The odd shape needs $s=-\cot\theta$, and the even one needs $s=-\theta\sin\theta/(\sin\theta-\theta\cos\theta)$. For $0<\theta<\pi$ the even value minus the odd value is

$$\frac{\sin\theta\cos\theta-\theta}{\sin\theta\,(\sin\theta-\theta\cos\theta)}<0. \tag{16}$$

At a given thickness the even shape therefore needs a more negative $g$. Since $-\cot\theta$ rises with $\theta$, the odd shape reaches its threshold first as the film thickens. Positive $g$ raises the threshold and negative $g$ lowers it, so (10) does not protect a film whose faces have negative curvature. Face curvature also acts on the lateral branch: the growing pattern is no longer uniform in depth, and positive $g$ slows its growth or, in a thin enough film, stops it.

A slope in the face energy has a different effect: the uniform film is no longer stationary. Take opposite preferences, adding $h\varphi(L)-h\varphi(0)$ to (11), with $g=0$. Both faces then require $K\varphi'=-h$. The odd solution $\varphi=-B\sin k_cy$ has $B=h/(Kk_c\cos\theta)$, and the deviation at each face has magnitude

$$|\varphi_{\rm face}|=\frac{|h|}{Kk_c}\tan\frac{k_cL}{2}. \tag{17}$$

This static grading diverges in linear theory as $L\to L_c$, because the restoring force on the first mode vanishes there.

## Finite amplitudes

Linear stability does not exclude a decomposed state of lower energy. Near threshold take $\varphi=\alpha\cos kz+\beta\cos2kz$ with $k=\pi/L$. The averages needed are $\langle\cos^2kz\cos2kz\rangle=1/4$ and $\langle\cos^4kz\rangle=3/8$, while $\langle\cos^3kz\rangle=0$. The energy per site, to fourth order in $\alpha$ with $\beta$ of order $\alpha^2$, is

$$\Delta f=\frac{A+Kk^2}{4}\alpha^2+\frac{A+4Kk^2}{4}\beta^2+\frac{f'''}{8}\alpha^2\beta+\frac{f''''}{64}\alpha^4. \tag{18}$$

At threshold $Kk^2=-A$, so $A+4Kk^2=3|A|$. Minimizing over $\beta$ gives $\beta=-f'''\alpha^2/(12|A|)$. At this minimum the two $\beta$ terms sum to half the coupling term, $f'''\alpha^2\beta/16$, so

$$\Delta f=\frac{A+Kk^2}{4}\alpha^2+Q\alpha^4,\qquad Q=\frac{f''''}{64}-\frac{f'''^2}{192|A|}. \tag{19}$$

If $Q>0$, the small-amplitude modulation appears continuously above $L_c$, with $\alpha^2=-(A+Kk^2)/(8Q)$. If $Q<0$, some modulated state already lies below the uniform one at $L_c$. By continuity it also does so slightly below $L_c$, where the uniform film is only metastable against variation in depth. A wide film remains unstable sideways.

## A silicate interlayer at 1273 K

For numbers, use a regular solution of LaO$_{1.5}$ and SiO$_2$ units,

$$f=\Omega c(1-c)+k_BT\left[c\ln c+(1-c)\ln(1-c)\right], \tag{20}$$

with $c$ the LaO$_{1.5}$ cation fraction. Place the cations on a simple cubic lattice of spacing $a$, so that $v=a^3$, and give each nearest-neighbour bond the energy

$$\frac\Omega6\left[c_i(1-c_j)+c_j(1-c_i)\right]=\frac\Omega6\left[c_i(1-c_i)+c_j(1-c_j)+(c_i-c_j)^2\right]. \tag{21}$$

Six bonds meet at each site, so the first two terms give $\Omega c(1-c)$ per site. There is one bond along $z$ per site, and for slow variation its last term is $(\Omega/6)a^2c'^2$. Equating this to $Kc'^2/2$ gives $K=\Omega a^2/3$.

Take $c_0=0.25$, $\Omega=0.35$ eV, $a=0.32$ nm and $k_BT=0.1097$ eV. Then

$$A=\frac{k_BT}{c_0(1-c_0)}-2\Omega=\frac{0.1097}{0.1875}-0.70=-0.115\ \text{eV}, \tag{22}$$

$$K=\frac{0.35\times0.32^2}{3}=0.0119\ \text{eV nm}^2,\qquad k_c=3.10\ \text{nm}^{-1}. \tag{23}$$

Thus $\lambda_c=2.03$ nm and $L_c=1.01$ nm.

For the mobility use $M=Dc_0(1-c_0)/(k_BT)$, which makes $Mf''=D$ when $\Omega=0$. With $D=10^{-15}$ cm$^2$/s $=0.1$ nm$^2$/s, $M=0.171$ nm$^2$/(eV s). Holding everything but thickness fixed, (8) gives for $n=1$:

- At $L=0.8$ nm, $k_1^2=15.4$ nm$^{-2}$ and $A+Kk_1^2=0.069$ eV, so $R_1=-0.183$ s$^{-1}$.
- At $L=1.6$ nm, $k_1^2=3.86$ nm$^{-2}$ and $A+Kk_1^2=-0.069$ eV, so $R_1=+0.0454$ s$^{-1}$.

Integrating the nonlinear equation (3) from a small initial perturbation, with $M$ following the local composition, gave $-0.182$ and $+0.0454$ s$^{-1}$.

The thinner film is not safe in the plane. Its fastest lateral wave has a wavelength of 2.86 nm and a rate of 0.0473 s$^{-1}$, and it grows by a factor of 4.1 in a 30 s anneal.

For this composition $Q=+0.117$ eV, so the onset is continuous. At $1.001L_c$, (19) predicts $\alpha=0.0156$, and minimizing the full energy gives 0.0157. The sign of $Q$ changes at $c_0=0.223$. At $c_0=0.21$, where $L_c=1.74$ nm, a film at $0.99L_c$ is linearly stable, yet a modulated state with $|\alpha|=0.22$ lies 0.21 meV per cation below it.

## What the neglected effects do to the threshold

**Atomic planes.** Here $k_ca=0.99$, so the continuum description is strained. For $N$ planes with compensated faces, the squared difference in (21) replaces $Kk_1^2$ by $(2\Omega/3)[1-\cos(\pi/N)]$. Three planes (0.96 nm) are stable by only 1.7 meV, and four (1.28 nm) are unstable by 47 meV. The first margin is too small to trust with rough inputs.

**Faces.** A face cation missing one bond loses the energy $(\Omega/6)c(1-c)$. This leaves a curvature of $\Omega/3=117$ meV per face cation, or $g=a\Omega/3$ in the units of (15). Taken alone, this curvature raises the continuum $L_c$ to 1.52 nm. One of equal size and opposite sign lowers it to 0.50 nm, and the continuum model then makes the 0.8 nm film unstable. With $k_ca$ close to 1, both thresholds are estimates, and discrete planes move them upward: with the positive curvature five planes (1.60 nm) are still stable, by 1.7 meV, and six are not, while with the negative curvature two planes (0.64 nm) are stable, by 1.7 meV, and three are not. The positive curvature also cuts the fastest lateral rate of the 0.8 nm film from 0.047 to about 0.009 s$^{-1}$ in the continuum model, so the growth factor of 4.1 holds for neutral faces only. The missing bond also leaves a slope of magnitude $(\Omega/6)(1-2c_0)=29$ meV per face cation. With opposite preferences, (17) gives a deviation of 0.025 per meV in the 0.8 nm film, so in the continuum model keeping it below 0.05 requires less than about 2 meV. At 29 meV linear theory would give 0.7, an impossible depletion from $c_0=0.25$: the uniform starting state has failed. The tolerance depends strongly on thickness. For discrete planes with otherwise compensated faces, minimizing the full energy at 1 meV gives a face deviation of 0.008 for two planes and about 0.1 for three, so 2 meV is not a general tolerance. Two identical free faces have preferences of the same sign, to which (17) does not apply.

**Strain.** If the wafer fixes the in-plane lengths and the film relaxes freely along $z$, a misfit $\eta\varphi$ stores $E\eta^2\varphi^2/(1-\nu)$ per unit volume. This adds $2E\eta^2v/(1-\nu)$ to $A$. With $E=80$ GPa, $\nu=0.25$ and $\eta=0.02$, the addition is 17 meV and $L_c$ rises to 1.10 nm. This holds only while the film stays elastic. A silicate that flows at the anneal temperature can release the stress, and the shift is then lost.

**Temperature.** Equipartition gives the first mode of the 0.8 nm film an rms amplitude of 0.036 when it is coherent over a patch 10 nm by 10 nm, about 14% of $c_0$. Over smaller areas the fluctuations are larger, since the lateral correlation length $\sqrt{K/(A+Kk_1^2)}$ is only 0.4 nm. Over areas about 1 nm across, the linear estimate becomes comparable with $c_0$ itself and can no longer be trusted. The mean-field threshold is therefore only a rough guide at this temperature. On cooling with $\Omega$ fixed, $A$ becomes more negative, and (10) fails for this film below

$$T^*=\frac{c_0(1-c_0)}{k_B}\left(2\Omega-\frac{K\pi^2}{L^2}\right)\approx1120\ \text{K}. \tag{24}$$

This is a continuum estimate for a thickness of 2.5 plane spacings. The formula for atomic planes gives 1015 K for two planes and 1269 K for three. Whether the film then decomposes through its thickness depends on how much diffusion remains and on how far the lateral pattern has already developed.

**The real stack.** Lanthanum silicate interlayers are roughly 1 nm thick, and gate-stack anneals can reach about 1000 °C, so the example lies in a relevant range. The values of $\Omega$, $a$, $D$ and the elastic constants are rough. The spacing is on the small side: the densities of silica glass and La$_2$O$_3$ give about 0.044 nm$^3$ per cation at this composition, or $a\approx0.35$ nm, and since $L_c\propto a$ this raises $L_c$ to about 1.12 nm. Since $A$ is a small difference of two larger terms, $L_c$ is sensitive to them: lowering $\Omega$ by 10% raises it to 1.54 nm, raising $\Omega$ by 10% lowers it to 0.84 nm, and at $\Omega=0.28$ eV this composition lies outside the spinodal. The diffusivity is especially uncertain; it scales all the rates but leaves $L_c$ unchanged. The symmetric regular solution, with its critical temperature of about 2000 K, simplifies a lopsided miscibility gap, and $c_0$ was chosen inside the model's spinodal. Real devices most clearly break the assumption of neutral, impermeable faces: the two sides touch different materials and may exchange cations with them. Face curvature alone moves the continuum threshold between 0.5 and 1.5 nm in the cases above. Crystallization and reaction with the silicon or the gate metal lie outside the model. The value near 1 nm is therefore an illustration, not a design limit. With measured inputs, (10) can serve as a guide only for a nearly uniform film with nearly neutral, closed faces, at the anneal temperature, and only against decomposition through the thickness. The numerical output below gives most of these values to more digits.

## Numbers as computed

```
Temperature T: 1273 K
Thermal energy kB*T: 0.1097 eV
Composition c0 (LaO1.5 cation fraction): 0.25
Interaction energy Omega: 0.35 eV
Regular-solution critical temperature: 2031 K
Spinodal composition, silica-rich side: 0.1946
Cation spacing a: 0.32 nm
Diffusivity D: 1e-15 cm2/s
Anneal time: 30 s
Curvature A: -0.1149 eV
Gradient coefficient K: 0.01195 eV nm2
Mobility M: 0.1709 nm2/(eV s)
Critical wave number kc: 3.102 1/nm
Critical wavelength: 2.026 nm
Critical thickness Lc, formula: 1.0128 nm
Critical thickness, numerical Hessian: 1.0128 nm
Thin film thickness: 0.8 nm
Thin film n=1 rate, formula: -0.1826 1/s
Thin film rate, nonlinear evolution: -0.1821 1/s
Thick film thickness: 1.6 nm
Thick film n=1 rate, formula: 0.04539 1/s
Thick film n=2 rate, formula: -0.1826 1/s
Thick film rate, nonlinear evolution: 0.04538 1/s
Fastest lateral growth rate, any thickness: 0.04725 1/s
Fastest lateral wavelength: 2.865 nm
Lateral growth factor in the anneal: 4.127
kc*a (continuum needs this small): 0.9926
Largest stable number of cation planes: 3
Its thickness: 0.96 nm
Mode curvature at that number: 0.001726 eV
Mode curvature, one plane more: -0.0466 eV
Missing-bond face curvature per cation: 116.7 meV
Lc with that face curvature: 1.522 nm
Lc with its negative: 0.504 nm
Missing-bond face preference per cation: 29.17 meV
Thin film face deviation per meV, opposite faces: 0.02521
Young modulus: 80 GPa
Poisson ratio: 0.25
Linear misfit per unit composition: 0.02
Elastic addition to A: 0.01745 eV
Lc with coherency strain: 1.1 nm
Thermal rms n=1 amplitude, 10 nm x 10 nm: 0.03601
Thin film marginal temperature on cooling: 1122 K
Quartic coefficient at c0: 0.1172 eV
Amplitude at 1.001 Lc, predicted: 0.01564
Amplitude at 1.001 Lc, minimized: 0.01566
Composition where quartic coefficient vanishes: 0.2232
Second test composition: 0.21
Lc at second composition: 1.744 nm
Its quartic coefficient: -0.3409 eV
Its decomposed minus uniform energy at 0.99 Lc: -0.0002126 eV/cation
Its decomposed n=1 amplitude at 0.99 Lc: 0.2247
```
